\section*{Electric and magnetic dispersion forces and the dressed vacuum}

I use Gaussian units, so both polarizabilities are volumes: $\mathbf d=\alpha^E\mathbf E$ and $\mathbf m=\alpha^M\mathbf B$. Two molecules $A$ and $B$ are held a distance $R$ apart in vacuum at zero temperature. I treat each as a point dipole with a nondegenerate, isotropic ground state and no mixed electric--magnetic polarizability, and I keep the energy to first order in the response of each.

Fields vary as $e^{-i\omega t}$. I put $\omega=iu$, $\kappa=u/c$ and $x=\kappa R$. For transition frequencies $\omega_k$, linear response theory gives
\begin{equation}\label{eq:resp}
\alpha^E(iu)=\frac{2}{3\hbar}\sum_k\frac{\omega_k|\mathbf d_{k0}|^2}{\omega_k^2+u^2},\qquad
\alpha^M(iu)=\frac{2}{3\hbar}\sum_k\frac{\omega_k|\mathbf m_{k0}|^2}{\omega_k^2+u^2}+\beta .
\end{equation}
The magnetic sum is the paramagnetic part. The diamagnetic part $\beta\le0$ comes from the term of the Hamiltonian quadratic in $\mathbf B$, and I take it to be independent of frequency.

\subsection*{Problem 1. Dipole fields}
Find the fields of dipoles $\mathbf d$ and $\mathbf m$ at the displacement $R\mathbf n$, with $|\mathbf n|=1$, at imaginary frequency.

\paragraph{Solution.}
I start from the Hertz vector $\mathbf d\,\phi$ with $\phi=e^{-\kappa R}/R$, for which $\mathbf E=(\nabla\nabla-\kappa^2)\mathbf d\,\phi$ and $\mathbf B=\kappa\nabla\times(\mathbf d\,\phi)$. The derivatives are $\phi'=-(1+x)e^{-x}/R^2$ and $\phi''=(2+2x+x^2)e^{-x}/R^3$, and $\nabla\nabla\phi=\phi''\,\mathbf{nn}+(\phi'/R)(1-\mathbf{nn})$. The duality $\mathbf d\to\mathbf m$, $\mathbf E\to\mathbf B$, $\mathbf B\to-\mathbf E$ supplies the fields of the magnetic dipole. Together,
\begin{equation}\label{eq:fields}
\mathbf E=\mathsf T\mathbf d+\eta\,\mathbf n\times\mathbf m,\qquad
\mathbf B=\mathsf T\mathbf m-\eta\,\mathbf n\times\mathbf d,
\end{equation}
where
\begin{equation}
\mathsf T=\frac{e^{-x}}{R^3}\left[2(1+x)\,\mathbf{nn}-(1+x+x^2)(1-\mathbf{nn})\right],\qquad
\eta=\frac{x(1+x)e^{-x}}{R^3}.
\end{equation}

\subsection*{Problem 2. The potential at general distance}
Obtain $U(R)$ and fix the sign of the electric--magnetic term.

\paragraph{Solution.}
Let $\mathsf M$ be the $6\times6$ matrix of a round trip: the dipoles of $A$ polarize $B$, whose fields polarize $A$ in return. The trace formula for the zero-point energy of linearly coupled systems, expanded to first order in $\mathsf M$, reads
\begin{equation}
U=\frac{\hbar}{2\pi}\int_0^\infty du\,\ln\det(1-\mathsf M)\simeq-\frac{\hbar}{2\pi}\int_0^\infty du\,\operatorname{tr}\mathsf M .
\end{equation}
A trip between like dipoles carries $\operatorname{tr}\mathsf T^2=2e^{-2x}P/R^6$, with
\begin{equation}
P=2(1+x)^2+(1+x+x^2)^2=3+6x+5x^2+2x^3+x^4 .
\end{equation}
For unlike dipoles I let $\mathbf n$ point from $A$ to $B$. A dipole $\mathbf d$ at $A$ induces $\mathbf m=-\alpha_B^M\eta\,\mathbf n\times\mathbf d$. The return path has direction $-\mathbf n$, so by \eqref{eq:fields} the field arriving at $A$ is
\begin{equation}
-\eta\,\mathbf n\times\mathbf m=-\alpha_B^M\eta^2(1-\mathbf{nn})\mathbf d .
\end{equation}
This trip carries the trace $-2\eta^2=-2e^{-2x}Q/R^6$, with $Q=x^2(1+x)^2$, and so does its dual. Adding the four trips, I find
\begin{equation}\label{eq:U}
U=-\frac{\hbar}{\pi R^6}\int_0^\infty du\,e^{-2x}\left[(\alpha_A^E\alpha_B^E+\alpha_A^M\alpha_B^M)P-(\alpha_A^E\alpha_B^M+\alpha_A^M\alpha_B^E)Q\right],
\end{equation}
with all polarizabilities taken at $iu$. Each of the two cross terms has the form
\begin{equation}\label{eq:cross}
U_\times=\frac{\hbar}{\pi c^2R^4}\int_0^\infty du\,u^2\alpha^E\alpha^M\,W(x),\qquad W=(1+x)^2e^{-2x}.
\end{equation}
A paramagnetic response therefore raises the energy next to an electric partner, and a diamagnetic response lowers it.

\subsection*{Problem 3. The far zone}
Evaluate \eqref{eq:U} when $R\gg c/\omega_k$ for every transition of both molecules.

\paragraph{Solution.}
The exponential confines $u$ to values of order $c/R$, so I replace the polarizabilities by their static values. With $du=c\,dx/R$ and $\int_0^\infty x^ne^{-2x}dx=n!/2^{n+1}$,
\begin{equation}
\int_0^\infty Pe^{-2x}dx=\frac32+\frac32+\frac54+\frac34+\frac34=\frac{23}{4},\qquad
\int_0^\infty Qe^{-2x}dx=\frac14+\frac34+\frac34=\frac74 .
\end{equation}
The result is the Feinberg--Sucher potential,
\begin{equation}\label{eq:FS}
U=-\frac{\hbar c}{4\pi R^7}\left[23(\alpha_A^E\alpha_B^E+\alpha_A^M\alpha_B^M)-7(\alpha_A^E\alpha_B^M+\alpha_A^M\alpha_B^E)\right].
\end{equation}

\subsection*{Problem 4. Energy densities of the dressed vacuum}
Remove $B$. Find the changes $w_E=\delta\langle\mathbf E^2\rangle/8\pi$ and $w_M=\delta\langle\mathbf B^2\rangle/8\pi$ that $A$ causes at distance $R$, and relate them to \eqref{eq:FS}.

\paragraph{Solution.}
Let $\mathsf G\mathbf d$ be the electric field that $A$ scatters back to a test dipole $\mathbf d$ at the field point. At zero temperature the fluctuation--dissipation theorem, rotated to imaginary frequency, gives $\delta\langle\mathbf E^2\rangle=(\hbar/\pi)\int_0^\infty du\operatorname{tr}\mathsf G$. I take the traces from Problem 2:
\begin{equation}\label{eq:w}
w_E=\frac{\hbar}{4\pi^2R^6}\int_0^\infty du\,e^{-2x}\left(\alpha_A^EP-\alpha_A^MQ\right).
\end{equation}
Duality gives $w_M$ by exchanging $\alpha_A^E$ and $\alpha_A^M$. In the far zone,
\begin{equation}\label{eq:wfar}
w_E=\frac{\hbar c\,(23\alpha_A^E-7\alpha_A^M)}{16\pi^2R^7},\qquad
w_M=\frac{\hbar c\,(23\alpha_A^M-7\alpha_A^E)}{16\pi^2R^7}.
\end{equation}
Around a purely electric atom the densities are thus $+23$ and $-7$ times $\hbar c\,\alpha_A^E/(16\pi^2R^7)$: the magnetic fluctuations lie below their free-vacuum level. A molecule $B$ with static response placed in these fields has the energy
\begin{equation}
-\tfrac12\alpha_B^E\,\delta\langle\mathbf E^2\rangle-\tfrac12\alpha_B^M\,\delta\langle\mathbf B^2\rangle=-4\pi\left(\alpha_B^Ew_E+\alpha_B^Mw_M\right),
\end{equation}
which reproduces \eqref{eq:FS} term by term.

To check the normalization I let $R\to0$ in \eqref{eq:w} for an electric atom. Then $P\to3$, and \eqref{eq:resp} gives $\int_0^\infty\alpha^Edu=\pi\langle\mathbf d^2\rangle/3\hbar$, so $w_E\to\langle\mathbf d^2\rangle/4\pi R^6$. This equals the electrostatic density $\langle\mathbf d^2+3(\mathbf n\cdot\mathbf d)^2\rangle/8\pi R^6$ of an isotropically fluctuating dipole.

\subsection*{Problem 5. The cross term at shorter range}
Take an electric and a magnetic partner with
\begin{equation}\label{eq:poles}
\alpha^E=\frac{a}{1+u^2/\omega_e^2},\qquad \alpha^M=\frac{b}{1+u^2/\omega_m^2}+\beta,
\end{equation}
and put $\lambda_e=c/\omega_e$, $\lambda_m=c/\omega_m$. Find the power laws of the parts of \eqref{eq:cross} proportional to $b$ and to $\beta$.

\paragraph{Solution.}
For the paramagnetic part $u^2\alpha^E\alpha^M$ is integrable and $W\le1$, so dominated convergence lets me set $W=1$ as $R\to0$. Using $\int_0^\infty u^2du/[(u^2+\omega_e^2)(u^2+\omega_m^2)]=\pi/[2(\omega_e+\omega_m)]$, I get
\begin{equation}\label{eq:para}
U_{\rm para}\simeq\frac{\hbar\,ab\,\omega_e^2\omega_m^2}{2c^2(\omega_e+\omega_m)R^4},\qquad R\ll\lambda_e,\lambda_m .
\end{equation}
For the diamagnetic part $u^2\alpha^E\beta$ tends to a constant at large $u$, so $W$ has to supply the cutoff. In the variable $x$ I have $u^2\alpha^E=a\omega_e^2x^2/(x^2+R^2/\lambda_e^2)\to a\omega_e^2$. The measure $c\,dx/R$ adds one inverse power of $R$, and $\int_0^\infty W\,dx=5/4$:
\begin{equation}\label{eq:dia}
U_{\rm dia}\simeq\frac{5\hbar\,a\beta\,\omega_e^2}{4\pi cR^5},\qquad R\ll\lambda_e .
\end{equation}
If $\omega_m\ll\omega_e$, there is also a window in which $\alpha^E$ is static while $u^2$ times the paramagnetic response tends to $b\omega_m^2$. The same integrals then give
\begin{equation}\label{eq:window}
U_{\rm para}\simeq\frac{5\hbar\,ab\,\omega_m^2}{4\pi cR^5},\qquad
U_{\rm dia}\simeq\frac{7\hbar c\,a\beta}{4\pi R^7},\qquad \lambda_e\ll R\ll\lambda_m .
\end{equation}

\subsection*{Problem 6. A fine-structure response for O$_2$}
Model O$_2$ as a spin $S=1$ coupled to one unit of rotational angular momentum, with a ground level $J=0$ and the level $J=1$ at $\hbar\omega_m$ above it. With $\mathbf m=-g\mu_B\mathbf S$ and $\mathbf S$ in units of $\hbar$, find $b$.

\paragraph{Solution.}
By the Wigner--Eckart theorem the vector $\mathbf S$ connects $J=0$ to $J=1$ and to no other level, so the magnetic sum in \eqref{eq:resp} has a single pole. Closure gives $\sum_k|\mathbf m_{k0}|^2=g^2\mu_B^2S(S+1)=2g^2\mu_B^2$, and hence
\begin{equation}
b=\frac{4g^2\mu_B^2}{3\hbar\omega_m}.
\end{equation}
I assume $g=2$ and $\hbar\omega_m=0.5$~meV, which gives $b=0.573$~\AA$^3$ and $\lambda_m=3.95 \times 10^{5}$~nm. Since $b\propto1/\omega_m$ while $b\omega_m^2\propto\omega_m$, a smaller splitting strengthens the paramagnetic term in the far zone and weakens it in \eqref{eq:para} and \eqref{eq:window}.

\subsection*{Problem 7. O$_2$ next to N$_2$}
Place this model O$_2$ next to a model N$_2$ without paramagnetism. Find where the cross term changes sign and how much magnetism alters the far-zone attraction.

\paragraph{Solution.}
I use \eqref{eq:poles} with the assumed values $a_{\rm O}=1.5$~\AA$^3$ and $a_{\rm N}=1.8$~\AA$^3$. For both molecules I assume $\hbar\omega_e=15$~eV and $\beta=-2 \times 10^{-5}$~\AA$^3$, so that $\lambda_e=13.2$~nm. All numbers below belong to this model.

I split \eqref{eq:U} into $U_{EE}+U_{\rm para}+U_{\rm dia}+U_{MM}$, where the first and last terms couple like responses. In $U_{\rm para}$ the electric partner is N$_2$, so $a=a_{\rm N}$. Both molecules are diamagnetic, so $a=a_{\rm N}+a_{\rm O}$ in $U_{\rm dia}$. Numerical integration gives:

\begin{center}
\begin{tabular}{ccccc}
$R$ (nm) & $U_{EE}$ (eV) & $U_{\rm para}/|U_{EE}|$ & $U_{\rm dia}/|U_{EE}|$ & $U_{MM}/|U_{EE}|$\\ \hline
$1$ & $-3.03 \times 10^{-5}$ & $1.53 \times 10^{-12}$ & $-9.00 \times 10^{-7}$ & $-4.48 \times 10^{-9}$\\
$1000$ & $-9.74 \times 10^{-25}$ & $5.32 \times 10^{-7}$ & $-7.44 \times 10^{-6}$ & $8.66 \times 10^{-9}$\\
$1 \times 10^{5}$ & $-9.75 \times 10^{-39}$ & $0.00396$ & $-7.44 \times 10^{-6}$ & $7.66 \times 10^{-7}$\\
$1 \times 10^{8}$ & $-9.75 \times 10^{-60}$ & $0.116$ & $-7.44 \times 10^{-6}$ & $4.24 \times 10^{-6}$
\end{tabular}
\end{center}

The total energy is negative at all four distances. At short range, dividing \eqref{eq:dia} by \eqref{eq:para} gives
\begin{equation}
\frac{|U_{\rm dia}|}{U_{\rm para}}\simeq\frac{R_0}{R},\qquad
R_0=\frac{5c\,(a_{\rm N}+a_{\rm O})|\beta|(\omega_e+\omega_m)}{2\pi a_{\rm N}b\,\omega_m^2}=6.03 \times 10^{5}\ \mathrm{nm}.
\end{equation}
Because $R_0$ exceeds $\lambda_e$, the diamagnetic $R^{-5}$ attraction outweighs the paramagnetic $R^{-4}$ repulsion throughout $R\ll\lambda_e$, although $b/|\beta|=2.86 \times 10^{4}$.

The two parts of \eqref{eq:window} cancel at
\begin{equation}
R_*=\lambda_m\sqrt{\frac{7(a_{\rm N}+a_{\rm O})|\beta|}{5a_{\rm N}b}}=3740\ \mathrm{nm}.
\end{equation}
This lies inside the window, since $R_*/\lambda_e=284$ and $R_*/\lambda_m=0.00947$. With the full integrals, the cross term passes from negative to positive within 2 percent of $R_*$.

For $R\gg\lambda_m$, the densities \eqref{eq:wfar} around the model O$_2$ are $w_E=30.5$~\AA$^3$ and $w_M=2.67$~\AA$^3$, each multiplied by $\hbar c/(16\pi^2R^7)$. The fine-structure response thus makes the magnetic density positive. In the same zone \eqref{eq:FS} becomes
\begin{equation}
U=-\frac{23\hbar c\,a_{\rm O}a_{\rm N}}{4\pi R^7}(1-\Delta),\qquad
\Delta=\frac{7[a_{\rm N}(b+\beta)+a_{\rm O}\beta]}{23a_{\rm O}a_{\rm N}}-\frac{(b+\beta)\beta}{a_{\rm O}a_{\rm N}} .
\end{equation}
At zero temperature the magnetic response therefore weakens the far-zone attraction of the model O$_2$--N$_2$ pair by $11.6$ percent.